Multisubband RPA dielectric matrix and the coupling of intrasubband scattering potentials

Electrons in a channel with several subbands do not screen the scattering potential of each subband separately. Let U_ij be the matrix element of a weak static potential energy between the envelopes of subbands i and j, and V_ij the same element after screening. In the random-phase approximation (RPA), which here means the linear, self-consistent Hartree response,

U_ij = Σ_mn ε_ij,mn V_mn,

ε_ij,mn(q) = δ_im δ_jn + F_ij,mn(q) P_mn(q).

P_mn is the polarizability of the subband pair mn, and F_ij,mn is the Coulomb interaction between the charge profiles ξ_iξ_j and ξ_mξ_n. The element F_00,11 is positive in every well. The screened potential V_00, which scatters electrons within subband 0, therefore depends, in general, on the bare potential U_11 of subband 1 when subband 1 can be polarized. No electron has to change subband for this to happen.

The algebra uses atomic units. Electrons of effective mass m* move freely in the plane, with position r and wave vector k. Their motion along z is bound, with real orthonormal envelopes ξ_n(z) and edges E_n, so that

E_n(k) = E_n + k²/(2m*).

The factor g counts spin and equivalent valleys. The background has a uniform dielectric constant κ, so there are no image charges. Exchange and correlation in the response, and level broadening, are left out. The perturbation is U(z) exp(iq·r) plus its complex conjugate, with q > 0, and for any function A(z)

A_ij = ∫ξ_i A ξ_j dz = A_ji.

**The density response.** In equilibrium the density matrix is f(H), where f is the Fermi function. Let H = H₀ + W, where W contains the total potential V and is small. To first order, a power of H changes by

δ(H^N) = Σ_s H₀^s W H₀^(N−1−s), s = 0 … N−1.

Between eigenstates α and β of H₀ the sum over s is a finite geometric series:

[δ(H^N)]_αβ = W_αβ (ε_α^N − ε_β^N)/(ε_α − ε_β).

At equal energies the quotient is the derivative Nε^(N−1). A smooth f can be approximated by polynomials on the relevant energy range, so

[δf(H)]_αβ = W_αβ [f(ε_α) − f(ε_β)]/(ε_α − ε_β).

The chemical potential μ has no first-order change, because a perturbation with q > 0 does not alter the total electron number at that order.

The part V(z) exp(iq·r) takes the state (m,k) to (n,k+q) with matrix element V_mn. Those two states contribute ξ_mξ_n to the density component exp(iq·r). Summing over k and over ordered pairs mn gives

δn(z) = −Σ_mn P_mn V_mn ξ_m(z) ξ_n(z),

P_mn(q) = −g ∫d²k/(2π)² [f(E_m(k)) − f(E_n(k+q))]/[E_m(k) − E_n(k+q)].

Since f decreases with energy, the quotient is negative or zero and P_mn ≥ 0: on the whole, electrons move from high to low potential energy. The substitution k → −k−q shows that P_mn = P_nm.

**The Coulomb elements.** The interaction 1/(κ|R|), with R the separation of two electrons in space, has the three-dimensional transform 4π/[κ(q²+k_z²)]. Returning to real space along z, and closing the contour around the pole at k_z = iq for z > z′, one finds

∫dk_z/(2π) · 4π exp[ik_z(z−z′)]/[κ(q²+k_z²)] = (2π/κq) exp(−q|z−z′|).

The case z < z′ follows by symmetry. The induced density repels electrons, so

V(z) = U(z) + (2π/κq) ∫exp(−q|z−z′|) δn(z′) dz′.

Multiply by ξ_iξ_j, integrate over z and insert δn:

V_ij = U_ij − Σ_mn F_ij,mn P_mn V_mn,

F_ij,mn = (2π/κq) ∬ξ_i(z)ξ_j(z) exp(−q|z−z′|) ξ_m(z′)ξ_n(z′) dz dz′.

Moving the sum to the left gives the dielectric matrix stated at the start.

The reason for the coupling can be read from F_00,11. It contains the squares ξ_0² and ξ_1² and a positive kernel, so nothing in it can cancel. Orthogonality acts on the product ξ_0ξ_1. It removes the leading 1/q term of F_00,01 at small q, but it leaves the 1/q term of F_00,11 untouched. Physically, V_11 displaces charge with the profile ξ_1², and the electric field of that charge acts on the electrons in ξ_0².

**The polarizability at zero temperature.** Let k_n be the Fermi wave vector of subband n, zero if the subband is empty, and define

a_mn = q²/2 + m*(E_n − E_m).

The two terms of P_mn are now integrated separately. Each is singular where the energies meet, although their sum is not, so the same narrow strip around the singularity is cut out of both, which amounts to taking principal values. In the first term

E_n(k+q) − E_m(k) = (a_mn + kq cos θ)/m*.

In the second term the substitution p = −(k+q) gives the same form with a_nm and the occupation of subband n. The angular integral is

∫dθ/(a + b cos θ) = 2π sgn(a)/√(a²−b²) for |a| > b,

and its principal value is zero for |a| < b. The latter follows with t = tan(θ/2), which turns the integral into a multiple of ∫dt/(c²−t²); the antiderivative ln|(c+t)/(c−t)|/(2c) vanishes at both ends. With b = kq, only k < |a|/q contributes, and the radial integral up to k_F is

∫k dk 2π sgn(a)/√(a²−k²q²) = (2π/q²) S(a,k_F),

S(a,k) = a − sgn(a) √max(a²−k²q², 0).

The prefactor is g m*/(4π²), hence

P_mn = [g m*/(2πq²)] [S(a_mn,k_m) + S(a_nm,k_n)].

For m = n both terms have a = q²/2, and

P_nn = (g m*/2π) [1 − √max(1−4k_n²/q², 0)].

An occupied subband thus has a constant polarizability up to q = 2k_n, whatever its density, and a falling one beyond. An empty subband has P_nn = 0. For m ≠ n and small q, S(a,k) → k²q²/(2a). With the subband densities N_n = g k_n²/(4π) this gives

P_mn → (N_m − N_n)/(E_n − E_m).

A pair with one empty member can therefore still be polarized, through virtual mixing of the two envelopes. At finite temperature f is an average of step functions over the chemical potential, with weight −∂f/∂E. Since P is linear in f, it is the same average of the zero-temperature result.

**Two subbands in a symmetric well.** Here ξ_0² and ξ_1² are even about the centre, ξ_0ξ_1 is odd, and the kernel is unchanged by reflection. So F_00,01 = F_11,01 = 0, and the odd pair screens itself:

V_01 = U_01/(1 + 2F_01,01 P_01).

The factor 2 counts the orders 01 and 10. Parity does not separate 00 from 11. Write F_ij for F_ii,jj, and P_i, U_i, V_i for the diagonal elements. Then

(1+F_00P_0)V_0 + F_01P_1V_1 = U_0,

F_01P_0V_0 + (1+F_11P_1)V_1 = U_1.

Multiply the first equation by 1+F_11P_1, the second by F_01P_1, and subtract. V_1 drops out:

V_0 = [(1+F_11P_1)U_0 − F_01P_1U_1]/D,

D = (1+F_00P_0)(1+F_11P_1) − F_01²P_0P_1.

V_1 follows by exchanging the labels 0 and 1. The solution is never singular: in the k_z representation F is a scalar product with positive weight, so F_01² ≤ F_00F_11 and D ≥ 1.

The first equation also compares full screening with diagonal screening, in which each subband screens only itself:

V_0 = U_0/(1+F_00P_0) − F_01P_1V_1/(1+F_00P_0).

The last term is the potential energy produced by the charge displaced in subband 1, after subband 0 has screened it. Where V_1 is repulsive, the electrons of subband 1 move away to other places in the plane, and their absence lowers the potential energy in subband 0.

The coupling needs a polarizable source. If subband 1 is empty at zero temperature, P_1 = 0 and

V_0 = U_0/(1+F_00P_0), V_1 = U_1 − F_01P_0U_0/(1+F_00P_0).

V_0 no longer feels U_1, but V_1 still feels U_0. The first statement holds for any number of subbands, because V_11 enters the other equations only through its product with P_11.

In an asymmetric well F_00,01 is not zero in general. With subband 1 empty, the first equation becomes

(1+F_00P_0)V_0 + 2F_00,01P_01V_01 = U_0.

V_0 then depends on the intersubband element U_01 even though subband 1 holds no electrons, because P_01 remains finite.

**Long waves.** Define A = 2π/κ and the mean distance d_ij = ∬ξ_i²(z)|z−z′|ξ_j²(z′)dz dz′. Expanding the exponential gives

F_ij = A(1/q − d_ij) + terms that vanish with q.

Let the well be symmetric again and both subbands be occupied. Replace the pair of equations for V_0 and V_1 by the first one times q/A and by the difference of the two. As q → 0 they become

P_0V_0 + P_1V_1 = σ, σ = lim qU_0/A,

V_0 − V_1 = U_0 − U_1 + A(d_00−d_01)P_0V_0 + A(d_01−d_11)P_1V_1.

First let U_0 and U_1 stay finite. Then σ = 0 and P_1V_1 = −P_0V_0, and with

Δ = 2d_01 − d_00 − d_11

the second equation reads V_0 − V_1 = U_0 − U_1 − AΔP_0V_0. Inserting V_1 = −P_0V_0/P_1 and multiplying by P_1 gives

V_0 = P_1(U_0−U_1)/(P_0+P_1+AΔP_0P_1).

The part common to both subbands is screened away completely, but the contrast between them survives. Since V_0 − V_1 = V_0(P_0+P_1)/P_1, it is

V_0 − V_1 = (U_0−U_1)/[1 + AΔP_0P_1/(P_0+P_1)].

In a very thin layer the term with AΔ is negligible and the contrast is not screened at all, because the charges displaced in the two subbands are opposite and their fields cancel. A finite thickness makes the cancellation incomplete and reduces the contrast. To see the sign of Δ, let ρ = ξ_0² − ξ_1², let Q(z) be its integral from the left end up to z, and let φ(z) = ∫|z−z′|ρ(z′)dz′. The total of ρ is zero, so φ′ = 2Q, and an integration by parts gives

Δ = −∫ρφ dz = ∫Qφ′ dz = 2∫Q² dz ≥ 0.

Now take a positive charge Z at z_0. With s_i = ∫ξ_i²|z−z_0|dz, its potential energy is U_i = −ZA(1/q − s_i) at small q, so

σ = −Z, U_0 − U_1 = ZA(s_0 − s_1).

Insert P_1V_1 = −Z − P_0V_0 into the second equation:

V_0 + (Z+P_0V_0)/P_1 = ZA(s_0−s_1) − ZA(d_01−d_11) − AΔP_0V_0.

Multiplying by P_1 and collecting V_0,

V_0 = −Z[1 + AP_1(s_1−s_0+d_01−d_11)]/(P_0+P_1+AΔP_0P_1),

and V_1 again follows by exchanging labels. Neutrality requires that the displaced electrons compensate Z, which fixes P_0V_0+P_1V_1 but not V_0 and V_1 individually. Diagonal screening gives V_0 → −Z/P_0 and V_1 → −Z/P_1. Each subband would then compensate the whole charge on its own, and the charge would be compensated twice.

**A worked case.** Take a hard-wall well 150 Å wide with m* = 0.1, κ = 12, g = 2 and zero temperature. The second edge lies 0.050 eV above the first and the Fermi level 0.070 eV above the first, so two subbands are occupied, with 2k_0 = 0.0857 Å⁻¹ and 2k_1 = 0.0457 Å⁻¹. These edges and the envelopes belong to a well with a flat bottom. In a real doped well the field of the equilibrium electrons bends the bottom. If the N = 3.75 × 10¹² cm⁻² electrons were spread evenly over the width L, with their donors placed symmetrically outside, the potential energy at the centre would lie πNL/(2κ) ≈ 0.11 eV above that at the walls, which is more than the subband spacing. E_n and ξ_n must then come from a self-consistent equilibrium calculation, but the form of the dielectric matrix stays the same. A unit positive charge sits at the centre, where ξ_0² is largest and ξ_1² vanishes. It is not a weak perturbation: at its position in the plane, linear response raises the densities of subbands 0 and 1 by 54 % and 44 % of their equilibrium values. The numbers below therefore illustrate the linear equations and are not a quantitative prediction for a real ion. By parity U_01 = 0.

At q = 0.02 Å⁻¹ both polarizabilities equal 0.004177 eV⁻¹ Å⁻². With F_01 = 189.99 eV Å² the coupling element is

ε_00,11 = 189.99 × 0.004177 = 0.794,

which is not small beside ε_00,00 = 1.927 and ε_11,11 = 1.781. The bare potentials are U_0 = −252.3 and U_1 = −184.7 eV Å². The inverse matrix gives

V_0 = 0.6357 × (−252.3) − 0.2834 × (−184.7) = −108 eV Å²,

V_1 = −0.2834 × (−252.3) + 0.6879 × (−184.7) = −55.6 eV Å².

Diagonal screening would give −131.0 and −103.7 eV Å². In the Born approximation the scattering rate at fixed q is proportional to V_n². The full values of V_n² are 0.68 and 0.29 of the diagonal ones. At q = 0.005 Å⁻¹ these ratios fall to 0.46 and 0.17, so within the two-subband model diagonal screening overestimates the scattering strength there by factors of 2.2 and 5.9. These are ratios at single wave vectors, not ratios of mobilities.

At q = 0.06 Å⁻¹, beyond 2k_1, P_1 has dropped to 0.351 P_0. The coupling now changes V_0 by only 0.45 eV Å², from −40.36 to −39.91, but V_1 by 4.34 eV Å², from −17.45 to −13.11. The equation for the charge displaced in the other subband explains the difference. The two changes are in the ratio P_1V_1/(P_0V_0), times the ratio of the diagonal screening factors 1/(1+F_nnP_n), which are 40.36/46.60 = 0.866 and 17.45/18.25 = 0.956:

0.351 × (13.11/39.91) × (0.866/0.956) = 0.104,

in agreement with 0.45/4.34. Elastic scattering within subband 1 at the Fermi level does not reach this q, since its largest wave-vector change is 2k_1.

For the long-wave limit of the hard-wall well, again with only two subbands, ρ = [cos(4πz/L) − cos(2πz/L)]/L, where L is the width. Its running integral is

Q = sin(4πz/L)/(4π) − sin(2πz/L)/(2π),

and Δ = 2∫Q²dz = 5L/(16π²) = 4.75 Å. With P_0 = P_1 = P, a finite potential with U_1 = 1 and U_0 = 0 gives V_0 = −1/(2+AΔP). The computed value is −0.4652 instead of the thin-layer value −0.5, so AΔP = 1/0.4652 − 2 = 0.1496, and AP = 0.1496/4.75 = 0.0315 Å⁻¹. For the central charge s_1 − s_0 = 15.20 Å and d_01 − d_11 = −4.75 Å, while −1/P = −239.4 eV Å². Then

V_0 = −239.4 × [1 + 0.0315 × (15.20 − 4.75)]/2.150 = −148 eV Å².

The exchanged formula gives V_1 = −91 eV Å². Their sum is −239 eV Å² = −1/P, as neutrality demands, whereas diagonal screening assigns −239 eV Å² to each subband.

**Checks and limits.** The dielectric matrix was tested against a calculation that uses no polarizability formula. The Hamiltonian with a very weak periodic potential was diagonalized, and the density component at q was fed back until self-consistent. The well was tilted by 0.06 eV across its width, so that all pairs couple; F_00,01 is then about 5 % of F_00,00 at q = 0.02 Å⁻¹. At kT = 0.005 eV and two wave vectors the potentials differ by at most 4 × 10⁻⁷, on a scale where U_00 = 1. Both calculations use the same F, whose intrasubband elements were tested separately against the k_z integral in the symmetric well.

The same Hartree calculation confirms the conditions for coupling in the symmetric well at q = 0.02 Å⁻¹. With subband 1 occupied, a bare potential acting on that subband alone gives V_00/U_11 = −0.28. With μ lowered to 0.025 eV and kT = 0.002 eV, subband 1 is almost empty and the ratio shrinks to −5 × 10⁻⁷. The reverse response remains, V_11/U_00 = −0.412. The formula for an empty subband 1 gives the same value, −0.7937/1.9268 = −0.412, because P_0 is unchanged: q is still below 2k_0.

Two subbands do not exhaust the response of this well. Keeping ten at q = 0.02 Å⁻¹ changes V_0 from −108.1 to −103.9 eV Å² and V_1 from −55.6 to −57.1 eV Å², or 4 % and 3 % of the ten-subband values. Most of this comes with the third subband. It is empty, so it acts through the even pair 02, which is polarizable by virtual mixing. These shifts are much smaller than the error of diagonal screening at the same q. That is not so at every q: at 0.06 Å⁻¹ the omitted subbands shift V_0 by 0.6 eV Å², more than the 0.45 eV Å² due to the coupling between 00 and 11.

More subbands do not cure the other omissions. Linear response fails if the screened potential is strong enough to rearrange the electrons substantially. At low density, exchange and correlation alter the response, and near a dielectric interface image terms must be added both to F and to the bare potential of a charge. An image term changes the size of F_00,11. If the well and its surroundings remain symmetric and two subbands are kept, the coupling between two occupied subbands persists as long as that element does not vanish. The numerical output gives the remaining matrix elements and potentials.

Numbers as computed

```
well width = 150 A, mass = 0.1, kappa = 12, g = 2
Fermi level above lowest edge = 0.070 eV
second subband edge E1-E0 = 0.05014 eV
2k_0 = 0.08573, 2k_1 = 0.04567 1/A
tilted well, q = 0.02 1/A: max |RPA - Hartree| = 4.0e-07 (bare V_00 = 1)
tilted well, q = 0.05 1/A: max |RPA - Hartree| = 7.0e-08 (bare V_00 = 1)
|F_00,01|/F_00,00 at 0.02 1/A, tilt 0.06 eV: 0.0542
Hartree response at q = 0.02 1/A, symmetric well:
  V_00/U_11, mu = 0.070 eV, kT = 0.005 eV: -0.2773
  V_00/U_11, mu = 0.025 eV, kT = 0.002 eV: -4.8e-07
  V_11/U_00, same mu and kT as previous line: -0.4119
zero temperature, q = 0.02 1/A:
  P_00 = 0.004177, P_11 = 0.004177 1/(eV A^2)
  F_00,00 = 221.86, F_00,11 = 189.99, F_11,11 = 186.85 eV A^2
  eps_00,00 = 1.9268, eps_00,11 = 0.7937
  eps_11,00 = 0.7937, eps_11,11 = 1.7805, D = 2.8008
  inverse: 00,00 = 0.6357, 00,11 = -0.2834, 11,11 = 0.6879
unit charge at well centre; potentials in eV A^2
 q = 0.005 1/A: P_11/P_00 = 1.0000
  subband 0: bare -1352.77, diagonal -210.45, full -142.22, (full/diag)^2 = 0.4567
  subband 1: bare -1252.99, diagonal -205.62, full -84.55, (full/diag)^2 = 0.1691
 q = 0.02 1/A: P_11/P_00 = 1.0000
  subband 0: bare -252.31, diagonal -130.95, full -108.06, (full/diag)^2 = 0.6809
  subband 1: bare -184.72, diagonal -103.74, full -55.58, (full/diag)^2 = 0.2870
 q = 0.06 1/A: P_11/P_00 = 0.3514
  subband 0: bare -46.60, diagonal -40.36, full -39.91, (full/diag)^2 = 0.9776
  subband 1: bare -18.25, diagonal -17.45, full -13.11, (full/diag)^2 = 0.5641
long-wave limit, two subbands:
  d_00 = 31.002, d_01 = 40.501, d_11 = 45.250 A
  s_0 = 22.302, s_1 = 37.500, Delta = 4.7495 A
  V_00 = -148.01, V_11 = -91.37 eV A^2
  diagonal screening would give -239.39 eV A^2
  P_00 V_00 + P_11 V_11 = -1.00000
  V_00 for finite U_11 = 1, U_00 = 0: -0.4652
subbands kept, centre charge, q = 0.02 1/A:
  2: V_00 = -108.06, V_11 = -55.58 eV A^2
  3: V_00 = -104.26, V_11 = -56.92 eV A^2
  6: V_00 = -103.89, V_11 = -57.10 eV A^2
  10: V_00 = -103.89, V_11 = -57.10 eV A^2
  sum of P_nn V_nn, 6 subbands, q = 1.9e-06 1/A: -0.99998
```
